**Lithium compensation in ZnO: fixed crossing, moving Fermi level**

The program tests the crossing \(E^*=(a_s-a_i+\mu_{\rm Zn})/2\) of the formation energies of Li\(_{\rm Zn}^-\) and Li\(_i^+\), which is independent of the lithium chemical potential at fixed temperature and zinc chemical potential. Here \(a_s\) and \(a_i\) are the defect energies at zero relative chemical potentials, with the Fermi level at the valence-band edge. An explicit sum over the occupations of a finite crystal, at fixed lithium number and charge, asserts that the equal-concentration point stays within 1 meV of its predicted value for 60, 200 and 600 lithium atoms. It also asserts that the point moves by half a change in zinc chemical potential, and that a crossing with a lithium-free donor shifts by minus half the change in lithium chemical potential. For the worked example, a neutrality solution with Fermi–Dirac carriers and site blocking is asserted to agree with the closed Fermi-level formula within 0.1 meV. The output shows the Fermi level falling from 1.757 eV to the compensation point at 1.049 eV as lithium is added at 1000 K and 760 Torr of oxygen. Further assertions cover the oxygen-pressure shift, the solubility of the charged pair and the Fermi level after a quench to 300 K. The defect energies are chosen model values, not computed or measured properties of ZnO.

## Program and output

```python
# RESULT UNDER TEST
# In ZnO the formation energies of Li_i(+) and Li_Zn(-),
#   E(Li_i+)  = a_i - mu_Li + E_F,
#   E(Li_Zn-) = a_s - mu_Li + mu_Zn - E_F,
# cross at E* = (a_s - a_i + mu_Zn)/2, whatever mu_Li is, at fixed mu_Zn and T.
# The actual Fermi level E_F does move with lithium, towards this point.
# Symbols: mu_X = chemical potential relative to the element (metal, or O2 at 0 K),
# a_i, a_s = defect energies at mu = 0 and E_F = 0 (valence-band edge), in eV,
# level = (0/-) level of Li_Zn. Densities are in cm^-3.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln, logsumexp

KB = const.k / const.e
T_GROW, T_USE = 1000.0, 300.0
KT = KB * T_GROW
NEUTRAL_WEIGHT = 8.0      # hole on one of four oxygen neighbours, two spins


def fermi_closed(mu_li, n_v, n_c, gap, n_int, a_int, n_sub, a_sub):
    """Closed Fermi level; a_sub already contains the zinc chemical potential."""
    positive = n_v + n_int * np.exp((mu_li - a_int) / KT)
    negative = n_c * np.exp(-gap / KT) + n_sub * np.exp((mu_li - a_sub) / KT)
    return 0.5 * KT * np.log(positive / negative)


# ---------- Part 1: explicit sum over all occupations of a finite crystal ----------
# Small gap and many band states, so that carriers compete with lithium.
SUB_SITES, INT_SITES = 1.0e6, 3.0e6
V_STATES, C_STATES, TEST_GAP = 3.0e4, 1.0e4, 1.0
TEST_A_INT, TEST_A_SUB, TEST_LEVEL = 0.0, 0.7, 0.2


def log_binomial(total, number):
    return gammaln(total + 1) - gammaln(number + 1) - gammaln(total - number + 1)


# Carrier sums for every value of (holes - electrons)
K_MAX = 610
k_values = np.arange(-K_MAX, K_MAX + 1)[:, None]
electrons = np.arange(0, 751)[None, :]
holes = k_values + electrons
safe_holes = np.maximum(holes, 0)
carrier_terms = np.where(
    holes >= 0,
    log_binomial(V_STATES, safe_holes) + log_binomial(C_STATES, electrons)
    - electrons * TEST_GAP / KT, -np.inf)
LOG_CARRIER = logsumexp(carrier_terms, axis=1)
MEAN_HOLES = np.sum(safe_holes * np.exp(carrier_terms - LOG_CARRIER[:, None]), axis=1)


def crystal(n_li, charge, a_sub):
    """ln Z and mean numbers of Li_Zn-, Li_i+ and holes at fixed Li number and charge."""
    inter = np.arange(n_li + 1)[:, None]
    minus = np.arange(n_li + 1)[None, :]
    neutral = n_li - inter - minus
    allowed = neutral >= 0
    neutral = np.maximum(neutral, 0)
    index = charge - inter + minus + K_MAX
    log_w = (log_binomial(INT_SITES, inter) - inter * TEST_A_INT / KT
             + gammaln(SUB_SITES + 1) - gammaln(SUB_SITES - (n_li - inter) + 1)
             - gammaln(minus + 1) - minus * a_sub / KT
             - gammaln(neutral + 1)
             + neutral * (np.log(NEUTRAL_WEIGHT) - (a_sub - TEST_LEVEL) / KT)
             + LOG_CARRIER[index])
    log_w = np.where(allowed, log_w, -np.inf)
    log_z = logsumexp(log_w)
    prob = np.exp(log_w - log_z)
    return (log_z, np.sum(prob * minus), np.sum(prob * inter),
            np.sum(prob * MEAN_HOLES[index]))


def measure(n_li, a_sub):
    """Fermi level, mu_Li and two equal-number points, from free-energy differences."""
    _, minus, inter, hole = crystal(n_li, 0, a_sub)
    e_f = 0.5 * KT * (crystal(n_li, 1, a_sub)[0] - crystal(n_li, -1, a_sub)[0])
    mu = -0.5 * KT * (crystal(n_li + 1, 0, a_sub)[0] - crystal(n_li - 1, 0, a_sub)[0])
    point = e_f - 0.5 * KT * np.log(minus / inter)
    # A hole has the statistics of a singly charged donor that contains no lithium.
    free_point = e_f - 0.5 * KT * np.log(minus / hole)
    return e_f, mu, point, free_point


test_point = 0.5 * (TEST_A_SUB - TEST_A_INT) + 0.5 * KT * np.log(INT_SITES / SUB_SITES)
print("FINITE CRYSTAL, EXPLICIT SUM (test parameters)")
print(f"predicted equal-number point: {test_point:.4f} eV")
print("Li atoms | mu_Li eV | E_F eV | point eV | Li-free point eV")
runs = []
for number in (60, 200, 600):
    run = measure(number, TEST_A_SUB)
    runs.append(run)
    print(f"{number:4d} | {run[1]:.4f} | {run[0]:.4f} | {run[2]:.4f} | {run[3]:.4f}")
    predicted = fermi_closed(run[1], V_STATES, C_STATES, TEST_GAP,
                             INT_SITES, TEST_A_INT, SUB_SITES, TEST_A_SUB)
    # tolerances: finite-number corrections of order kT/(2 N_Li), below 1 meV
    assert abs(run[0] - predicted) < 2e-3
    assert abs(run[2] - test_point) < 1e-3
assert runs[0][0] - runs[2][0] > 0.05
mu_change = runs[2][1] - runs[0][1]
free_change = runs[2][3] - runs[0][3]
assert mu_change > 0.1 and abs(free_change + 0.5 * mu_change) < 2e-3
zinc_shift = measure(200, TEST_A_SUB + 0.2)[2] - runs[1][2]
assert abs(zinc_shift - 0.1) < 1e-3
print(f"Li-free point shift / mu_Li shift: {free_change / mu_change:.3f}")
print(f"point shift for mu_Zn +0.2 eV: {zinc_shift:.4f} eV")

# ---------- Part 2: worked example, rough ZnO regime, chosen defect energies ----------
GAP, M_E, M_H = 3.4, 0.25, 0.6
SITES = 4.2e22
H_ZNO, H_LI2O = -3.6, -6.2
A_INT, A_SUB, LEVEL = -2.6, 2.0, 0.7
EPS_R, MOBILITY = 8.5, 5.0
THETA_ROT, THETA_VIB = 2.1, 2270.0    # rough O2 temperatures, K


def band_density(mass, temp):
    return 2e-6 * (2 * np.pi * mass * const.m_e * const.k * temp / const.h**2)**1.5


def mu_oxygen(torr):
    """Half the ideal-gas chemical potential of O2, from its 0 K energy."""
    mass = 32 * const.atomic_mass
    wave = const.h / np.sqrt(2 * np.pi * mass * const.k * T_GROW)
    pressure = torr * const.torr
    internal = 3 * T_GROW / (2 * THETA_ROT) / (1 - np.exp(-THETA_VIB / T_GROW))
    return 0.5 * KT * np.log(pressure * wave**3 / (const.k * T_GROW * internal))


def fermi_gas(density, depth):
    value = quad(lambda x: np.sqrt(x) / (1 + np.exp(x + depth / KT)), 0, 40,
                 epsabs=0, epsrel=1e-9, limit=200)[0]
    return density * 2 / np.sqrt(np.pi) * value


NV, NC = band_density(M_H, T_GROW), band_density(M_E, T_GROW)


def solve_full(mu_li, mu_zn, donors=0.0, vbm=0.0, cbm=GAP, int_weight=1.0):
    """Neutrality with Fermi-Dirac carriers and blocked sites."""
    def species(e_f):
        z_i = int_weight * np.exp(-(A_INT - mu_li + e_f) / KT)
        z_m = np.exp(-(A_SUB - mu_li + mu_zn - e_f) / KT)
        z_0 = NEUTRAL_WEIGHT * np.exp(-(A_SUB - mu_li + mu_zn - LEVEL) / KT)
        return (SITES * z_i / (1 + z_i), SITES * z_m / (1 + z_m + z_0),
                SITES * z_0 / (1 + z_m + z_0),
                fermi_gas(NV, e_f - vbm), fermi_gas(NC, cbm - e_f))

    def net_charge(e_f):
        li_i, li_m, _, p, n = species(e_f)
        return li_i + p + donors - li_m - n
    e_f = brentq(net_charge, 0.3, 3.1, xtol=1e-12, maxiter=500)
    return (e_f,) + species(e_f)


def quenched(acceptors, donors, temp):
    """Fermi level and hole density with frozen defects."""
    kt = KB * temp
    nv, nc = band_density(M_H, temp), band_density(M_E, temp)

    def net_charge(e_f):
        ionized = acceptors / (1 + NEUTRAL_WEIGHT * np.exp((LEVEL - e_f) / kt))
        return donors + nv * np.exp(-e_f / kt) - ionized - nc * np.exp((e_f - GAP) / kt)
    e_f = brentq(net_charge, 0.05, 3.3, xtol=1e-13, maxiter=500)
    return e_f, nv * np.exp(-e_f / kt)


def conditions(torr):
    mu_o = mu_oxygen(torr)
    mu_zn = H_ZNO - mu_o
    return mu_o, mu_zn, 0.5 * (H_LI2O - mu_o), 0.5 * (A_SUB - A_INT + mu_zn)


P_HIGH, P_LOW = 760.0, 0.01
mu_o, mu_zn, mu_limit, e_star = conditions(P_HIGH)
print("EXAMPLE INPUTS (rough ZnO regime; defect energies chosen)")
print(f"T growth, use: {T_GROW:.0f}, {T_USE:.0f} K; kT growth {KT:.4f} eV")
print(f"gap {GAP} eV; masses e, h: {M_E}, {M_H} m_e; sites {SITES:.1e} cm^-3")
print(f"H(ZnO), H(Li2O): {H_ZNO}, {H_LI2O} eV per formula unit")
print(f"a_i, a_s, acceptor level: {A_INT}, {A_SUB}, {LEVEL} eV")
print(f"neutral acceptor weight: {NEUTRAL_WEIGHT:.0f}")
print(f"N_v, N_c at growth: {NV:.2e}, {NC:.2e} cm^-3")
print(f"O2 {P_HIGH:.0f} Torr: mu_O {mu_o:.3f}, mu_Zn {mu_zn:.3f} eV")
print(f"mu_Li at Li2O limit: {mu_limit:.3f} eV")
print(f"compensation point E*: {e_star:.3f} eV")
e_intrinsic = 0.5 * GAP + 0.5 * KT * np.log(NV / NC)
print(f"intrinsic level at growth: {e_intrinsic:.3f} eV")
print("mu_Li eV | total isolated Li cm^-3 | E_F eV")
levels = []
for offset in (-2.8, -2.0, -1.2, -0.8, -0.4, 0.0):
    state = solve_full(mu_limit + offset, mu_zn)
    closed = fermi_closed(mu_limit + offset, NV, NC, GAP, SITES, A_INT,
                          SITES, A_SUB + mu_zn)
    assert abs(state[0] - closed) < 1e-4
    levels.append(state[0])
    print(f"{mu_limit + offset:.3f} | {sum(state[1:4]):.2e} | {state[0]:.4f}")
assert np.all(np.diff(levels) < 0)
assert abs(levels[0] - e_intrinsic) < 0.01 and abs(levels[-1] - e_star) < 1e-3

full = solve_full(mu_limit, mu_zn)
e_f, li_i, li_m, li_0, p_grow, n_grow = full
print(f"at limit Li_i+, Li_Zn-: {li_i:.3e}, {li_m:.3e} cm^-3")
print(f"at limit Li_Zn0, holes: {li_0:.2e}, {p_grow:.2e} cm^-3")

# Oxygen pressure moves the point, but not the solubility of the charged pair
_, zn_low, limit_low, star_low = conditions(P_LOW)
low = solve_full(limit_low, zn_low)
pressure_shift = -0.25 * KT * np.log(P_LOW / P_HIGH)
assert abs((low[0] - e_f) - pressure_shift) < 1e-3
common = 0.5 * (A_SUB + A_INT - H_LI2O + H_ZNO)
for state in (full, low):
    assert abs(np.sqrt(state[1] * state[2]) / (SITES * np.exp(-common / KT)) - 1) < 1e-3
print(f"common formation energy at limit: {common:.3f} eV")
print(f"O2 {P_LOW} Torr: E* {star_low:.3f} eV, solved E_F {low[0]:.3f} eV")
print(f"E* shift per decade of O2 pressure: {-0.25 * KT * np.log(10) * 1e3:.1f} meV")

# Quench with frozen defects
ef_use, p_use = quenched(li_m + li_0, li_i, T_USE)
rule = LEVEL + T_USE / T_GROW * (e_f - LEVEL)
assert abs(ef_use - rule) < 1e-3
tenth = solve_full(mu_limit - KT * np.log(10), mu_zn)
ef_tenth, p_tenth = quenched(tenth[2] + tenth[3], tenth[1], T_USE)
assert abs(ef_tenth - ef_use) < 4e-3
resistivity = 1 / (const.e * p_use * MOBILITY)
print(f"quenched E_F: solved {ef_use:.4f}, rule {rule:.4f} eV")
print(f"quenched holes: {p_use:.2e} cm^-3")
print(f"resistivity at {MOBILITY:.0f} cm2/Vs: {resistivity:.1e} ohm cm")
print(f"one tenth of Li activity: E_F {ef_tenth:.4f} eV, holes {p_tenth:.2e} cm^-3")

# Sizes of neglected effects
print("NEGLECTED EFFECTS, SIZED AT THE Li2O LIMIT")
background = 1e17
shift = solve_full(mu_limit, mu_zn, donors=background)[0] - e_f
assert abs(shift - KT * np.arcsinh(background / (2 * li_i))) < 1e-3
print(f"background donors {background:.0e} cm^-3: E_F shift {shift * 1e3:.1f} meV")
narrow = solve_full(mu_limit, mu_zn, vbm=0.25, cbm=GAP - 0.25)[0]
print(f"gap narrowed 0.5 eV, split evenly: E_F shift {(narrow - e_f) * 1e3:.2f} meV")
print(f"  E_F above the moved valence edge: {narrow - 0.25:.3f} eV")
entropy = solve_full(mu_limit, mu_zn, int_weight=np.exp(3.0))[0] - e_f
assert abs(entropy - 1.5 * KT) < 2e-3
print(f"3 k_B more entropy for Li_i: E_F shift {entropy * 1e3:.0f} meV")
coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_R)
binding = coulomb / 0.3e-9
pairs = 6 * SITES * np.exp(-(2 * common - binding) / KT)
print(f"ion pair at 0.3 nm, eps_r {EPS_R}: binding {binding:.2f} eV")
print(f"  pairs at growth, 6 such neighbours (closer in real ZnO, so more pairs): {pairs:.1e} cm^-3")
debye = np.sqrt(const.epsilon_0 * EPS_R * KT / (const.e * (li_i + li_m) * 1e6))
print(f"Debye length {debye * 1e9:.1f} nm; screening energy "
      f"{0.5 * coulomb / debye * 1e3:.1f} meV, same for both ions")
ef_pair, p_pair = quenched(li_m + li_0 - li_i, 0.0, T_USE)
print(f"all donors paired on cooling: E_F {ef_pair:.3f} eV, holes {p_pair:.1e} cm^-3")
degeneracy = abs(p_grow / (NV * np.exp(-e_f / KT)) - 1)
assert degeneracy < 1e-4
print(f"hole degeneracy correction at growth: {degeneracy:.1e} (fraction)")
print("success")
```

Output:

```
FINITE CRYSTAL, EXPLICIT SUM (test parameters)
predicted equal-number point: 0.3973 eV
Li atoms | mu_Li eV | E_F eV | point eV | Li-free point eV
  60 | -0.6706 | 0.5122 | 0.3969 | 0.5343
 200 | -0.5405 | 0.4700 | 0.3972 | 0.4690
 600 | -0.4311 | 0.4345 | 0.3973 | 0.4142
Li-free point shift / mu_Li shift: -0.501
point shift for mu_Zn +0.2 eV: 0.1001 eV
EXAMPLE INPUTS (rough ZnO regime; defect energies chosen)
T growth, use: 1000, 300 K; kT growth 0.0862 eV
gap 3.4 eV; masses e, h: 0.25, 0.6 m_e; sites 4.2e+22 cm^-3
H(ZnO), H(Li2O): -3.6, -6.2 eV per formula unit
a_i, a_s, acceptor level: -2.6, 2.0, 0.7 eV
neutral acceptor weight: 8
N_v, N_c at growth: 7.10e+19, 1.91e+19 cm^-3
O2 760 Torr: mu_O -1.098, mu_Zn -2.502 eV
mu_Li at Li2O limit: -2.551 eV
compensation point E*: 1.049 eV
intrinsic level at growth: 1.757 eV
mu_Li eV | total isolated Li cm^-3 | E_F eV
-5.351 | 1.09e+07 | 1.7566
-4.551 | 7.96e+10 | 1.7230
-3.751 | 1.13e+13 | 1.3495
-3.351 | 1.35e+14 | 1.1535
-2.951 | 7.91e+15 | 1.0531
-2.551 | 8.20e+17 | 1.0490
at limit Li_i+, Li_Zn-: 3.831e+17, 3.834e+17 cm^-3
at limit Li_Zn0, holes: 5.34e+16, 3.67e+14 cm^-3
common formation energy at limit: 1.000 eV
O2 0.01 Torr: E* 1.291 eV, solved E_F 1.291 eV
E* shift per decade of O2 pressure: -49.6 meV
quenched E_F: solved 0.8045, rule 0.8047 eV
quenched holes: 3.56e+05 cm^-3
resistivity at 5 cm2/Vs: 3.5e+12 ohm cm
one tenth of Li activity: E_F 0.8029 eV, holes 3.80e+05 cm^-3
NEGLECTED EFFECTS, SIZED AT THE Li2O LIMIT
background donors 1e+17 cm^-3: E_F shift 11.2 meV
gap narrowed 0.5 eV, split evenly: E_F shift 0.70 meV
  E_F above the moved valence edge: 0.800 eV
3 k_B more entropy for Li_i: E_F shift 129 meV
ion pair at 0.3 nm, eps_r 8.5: binding 0.56 eV
  pairs at growth, 6 such neighbours (closer in real ZnO, so more pairs): 1.5e+16 cm^-3
Debye length 7.3 nm; screening energy 11.7 meV, same for both ions
all donors paired on cooling: E_F 0.446 eV, holes 3.7e+11 cm^-3
hole degeneracy correction at growth: 1.8e-06 (fraction)
success
```
